Square-root interface-trap growth from proton drift in a mean-field model

**The number to explain**

A model gate stack is held under negative bias at 398 K. Its interface-trap density is 2.04×10⁹ cm⁻² after 1 s, 2.05×10¹⁰ cm⁻² after 100 s and 2.02×10¹¹ cm⁻² after 10⁴ s. Each hundredfold increase in time multiplies the density by about ten. Yet each silicon-hydrogen bond in the model breaks at a constant rate of 0.06 s⁻¹, which by itself would break half the bonds in about 12 s. Two things need an explanation: why the growth is so slow, and why it follows the square root of time.

The stack has 1 nm of SiO₂ on the silicon, then 2 nm of HfO₂, then a metal gate. Let x run from the silicon interface (x = 0) towards the gate. Under negative gate bias the oxide field E points from silicon to gate, so E > 0. A proton carries charge +q and is pushed away from the interface.

**Simplest case: broken bonds never heal**

Let N₀ be the initial density of Si-H bonds per area and N(t) the density of broken ones, with N(0) = 0. Each broken bond is one interface trap and has released one hydrogen. If a bond breaks at rate k_F and never heals,

dN/dt = k_F (N₀ − N),

N = N₀ [1 − exp(−k_F t)].

The hole density that assists the breaking is constant under constant stress and is included in k_F. For k_F t ≪ 1 this gives N = k_F N₀ t: the growth is linear and then saturates. With N₀ = 5×10¹² cm⁻², the initial rate is 3×10¹¹ cm⁻² s⁻¹, far above what the opening numbers show. Most of the released hydrogen must therefore return.

**Adding the return reaction**

Let c(x,t) be the volume density of mobile hydrogen and c₀(t) its value at the interface. In the mean-field description any hydrogen near the interface can heal any trap, so the healing rate is proportional to the product N c₀:

dN/dt = k_F (N₀ − N) − k_R N c₀. (1)

Here k_R has the unit cm³ s⁻¹. When the two terms on the right are each much larger than their difference, they nearly cancel. If also N ≪ N₀,

c₀ = K/N, with K = k_F N₀/k_R. (2)

This is quasi-equilibrium. The more traps there are, the fewer hydrogens are needed at the interface to balance the breaking. For k_R = 10⁻⁹ cm³ s⁻¹,

K = 0.06 × 5×10¹² / 10⁻⁹ = 3×10²⁰ cm⁻⁵.

Equation (2) does not yet contain a growth law. That comes from how fast hydrogen leaves the interface.

A scaling argument shows what to expect. If the hydrogen released up to time t occupies a depth ℓ(t), then N ~ c₀ ℓ, because every trap has released one hydrogen. With c₀ = K/N this becomes N² ~ K ℓ(t). Diffusion has ℓ ~ √(Dt) and suggests N ~ t^(1/4). Drift has ℓ = vt and suggests N ~ t^(1/2). The prefactors need a proper calculation.

**Reference case: neutral hydrogen diffuses**

Neutral atomic hydrogen with diffusion coefficient D obeys ∂c/∂t = D ∂²c/∂x². Suppose first that the surface density is held at 1 from t = 0 in a thick oxide. Then c = erfc[x/(2√(Dt))], and the flux entering the oxide is

−D ∂c/∂x at x = 0 = √[D/(πt)].

The total amount that has entered is the time integral, m(t) = 2√(Dt/π).

Now let the surface density be c₀(s) during a short interval from s to s + ds, and zero otherwise. This is a step up at s followed by an equal step down at s + ds. At a later time t its net contribution is

c₀(s) [m(t − s) − m(t − s − ds)] = c₀(s) √{D/[π(t − s)]} ds.

The diffusion equation is linear, so the contributions add. With c₀ = K/N,

N(t) = √(D/π) ∫₀ᵗ [K/N(s)] (t − s)^(−1/2) ds.

Try N = A t^p. Substituting s = ut makes the right side proportional to t^(1/2 − p). The left side is proportional to t^p, so p = 1/4. The coefficient follows from

A² = K √(D/π) ∫₀¹ u^(−1/4) (1 − u)^(−1/2) du = K √(D/π) B(3/4, 1/2),

where B is the beta function. Neutral atomic hydrogen thus gives N = A t^(1/4), and a hundredfold increase in time raises N by a factor of only 3.2. The opening numbers need faster removal.

**Replacing diffusion by proton drift**

A proton in the field moves with velocity v = μE, where μ is its mobility. Neglect diffusion for now. The flux is vc, and conservation gives

∂c/∂t + v ∂c/∂x = 0.

Its solution carries the surface history into the oxide unchanged:

c(x,t) = c₀(t − x/v) for 0 < x < vt, and c = 0 beyond the front at x = vt.

In a thick oxide all released protons are still present, so N equals their number per area. With s = t − x/v, dx = −v ds, and the limits x = 0 and x = vt become s = t and s = 0:

N(t) = ∫₀^(vt) c₀(t − x/v) dx = v ∫₀ᵗ c₀(s) ds.

Differentiating,

dN/dt = v c₀. (3)

Traps appear at the rate at which protons are carried off. Inserting c₀ = K/N gives

N dN/dt = vK.

The left side is the derivative of N²/2. Integrating from N(0) = 0,

N² = 2vKt,

**N = √(2vKt) = √(2 μE k_F N₀ t/k_R).** (4)

This is the square-root law. The factor 2 depends on the shape of the proton profile. Using (4) in c₀ = K/N,

c(x,t) = √{K/[2v(t − x/v)]}.

The density rises towards the front, because the protons there left when traps were few and c₀ was high. The mean density behind the front is N/(vt). Since vt = N²/(2K), this equals 2K/N, twice the surface density. Treating the profile as a uniform box of density c₀ would give N = c₀vt, hence N = √(vKt): the right power of time, but a value too small by √2.

The formula diverges at x = vt, but the divergence is integrable. It is also not physical, because the first protons left before quasi-equilibrium was reached. Equations (1) and (3) give v c₀ ≤ k_F N₀, so the density stays finite.

For the example, μ = 10⁻⁹ cm² V⁻¹ s⁻¹ and E = 7 MV/cm in the SiO₂, so

v = 10⁻⁹ × 7×10⁶ = 7×10⁻³ cm/s.

After 10⁴ s,

N² = 2 × 7×10⁻³ × 3×10²⁰ × 10⁴ = 4.2×10²² cm⁻⁴,

N = 2.05×10¹¹ cm⁻².

The box profile would give 1.45×10¹¹ cm⁻².

**Without quasi-equilibrium: when does the law begin and end?**

Equation (3) does not rely on quasi-equilibrium. Use it to eliminate c₀ = (dN/dt)/v from (1):

dN/dt = k_F (N₀ − N) − (k_R N/v) dN/dt.

Collecting the derivatives,

dN/dt = k_F (N₀ − N)/(1 + k_R N/v). (5)

Define y = N/N₀ and b = k_R N₀/v. Then

[(1 + by)/(1 − y)] dy = k_F dt.

The numerator can be written as 1 + by = (1 + b) − b(1 − y), so the fraction is (1 + b)/(1 − y) − b. Integrating from y = 0,

k_F t = −(1 + b) ln(1 − y) − by. (6)

The limits follow from −ln(1 − y) = y + y²/2 + y³/3 + …, which turns (6) into

k_F t = y + (1 + b)(y²/2 + y³/3 + …).

- If by ≪ 1 and y ≪ 1, the first term dominates and N = k_F N₀ t. This is the simplest case at early times, when almost nothing returns.
- If 1/b ≪ y ≪ 1, the quadratic term dominates and y² = 2k_F t/b. Multiplying by N₀² restores N² = 2vKt.
- As y approaches 1, equation (6) gives 1 − y = exp[−(k_F t + b)/(1 + b)], so the remaining bonds disappear exponentially.

The square-root window is therefore v/k_R ≪ N ≪ N₀. Putting each end value into t = N²/(2vK) gives the time scales

t_start = v/(2k_R k_F N₀) = 1.2×10⁻⁵ s,

t_end = k_R N₀/(2v k_F) = 6.0×10⁶ s.

The stress times of the example lie well inside.

The opening densities were obtained by solving (6) numerically for y. At 10⁴ s the result is 2.02×10¹¹ cm⁻², 1.4% below the square-root law. The cubic term explains this. For large b it gives y²(1 + 2y/3) = 2k_F t/b, so to first order y is smaller than the square-root value by the fraction y/3. With y = 0.040 this is 1.3%.

The same expansion gives the local exponent n = d ln N/d ln t. Since ln t = 2 ln y + 2y/3 + constant to this order, d ln t/d ln y = 2 + 2y/3, and

n ≈ (1/2)(1 − y/3).

The value from (5) and (6) at 10⁴ s is 0.493. The slight fall below 1/2 is the first sign that the supply of bonds is finite.

**Restoring diffusion**

Protons also diffuse, so the flux is vc − D ∂c/∂x. The Einstein relation D = μkT/q, which holds at low field and is used here as an estimate, gives a length that does not depend on the mobility:

D/v = kT/(qE) = 0.049 nm.

This is shorter than an atomic hop, so the continuum description is only a rough guide at this scale. For hops of 0.3 nm at this field, D/v would be about 0.15 nm, still well below the SiO₂ thickness.

The drift profile shows how much diffusion matters. From c ∝ (t − x/v)^(−1/2), the slope at the interface is ∂c/∂x = c₀/(2vt). The diffusive flux is therefore −Dc₀/(2vt), directed back to the interface, and its size relative to the drift flux vc₀ is

D/(2v²t).

Drift dominates when t ≫ D/v², which is 7×10⁻⁷ s here. That is earlier than t_start, so in this example drift has taken over before quasi-equilibrium sets in, and no t^(1/4) stage is expected.

To see the approach to the law without the finite reaction rate, the drift-diffusion equation was solved by finite volumes with c₀ = K/N imposed at the surface of a thick oxide. At t = 1000 D/v² the ratio N/√(2vKt) was 0.998, and the exponent over the last doubling of time was 0.502. The flux correction predicts a deficit of this size. It changes the growth equation to N dN/dt = vK[1 − D/(2v²t)], which lowers N² by the fraction [D/(2v²t)] ln(v²t/D), apart from a constant set at early times. At t = 1000 D/v² this is 0.35% in N², or 0.17% in N. The finite-volume ratio, 0.9978 to four digits, contains some discretisation error; the converged ratio is 0.9984, a deficit of 0.16%.

The same solution gave a density halfway to the front of 1.455 times the surface density. The drift profile predicts √2 = 1.414. Most of the 3% excess is numerical smoothing by the coarse grid far from the interface: with eight times as many cells and four times as many time steps, the ratio falls to about 1.42.

**A thin film: what happens at the other side?**

A proton crosses the 1 nm of SiO₂ in 1.4×10⁻⁵ s. At 10⁴ s the formal front position vt is 70 cm, so the thick-oxide picture cannot be taken literally. The law can still hold, because (3) is a statement about the interface: N counts all protons that have left, whether they are in the film or have been absorbed by the gate. In pure drift nothing travels upstream, and an absorbing gate does not affect c₀. With diffusion included, the finite-volume solution for a film of thickness 20 D/v with an absorbing gate agreed with the thick-oxide value of N at 1000 D/v² to the four digits printed. In this regime it is the proton velocity in the layer next to the silicon that enters (4).

A boundary that blocks protons is different. They pile up against it until diffusion back to the interface cancels drift. Zero flux requires D ∂c/∂x = vc, so c = c₀ exp(vx/D). For a blocking boundary at x = L,

N = ∫₀ᴸ c dx = c₀ (D/v) [exp(vL/D) − 1].

With c₀ = K/N the growth stops at

N² = K (D/v) [exp(vL/D) − 1]. (7)

For vL/D ≪ 1 this reduces to N² = KL, as it should for a uniformly filled film. For strong drift the limit is exponentially large, but it may still be reached. If the SiO₂/HfO₂ boundary blocked protons, vL/D would be 1 nm/0.049 nm ≈ 20 and the limit would be 3.3×10¹⁰ cm⁻². The unblocked law reaches that density at about 260 s. The limit is rough, because the pile-up is thinner than an atomic spacing: with protons on discrete sites about 0.3 nm apart, the last one at the boundary, it would be about 8×10¹⁰ cm⁻² if c₀ refers to x = 0, a density the unblocked law reaches at about 1600 s. If c₀ refers instead to a first site 0.9 nm from the boundary, the limit is about 3×10¹⁰ cm⁻². In each case growth would have ended before 10⁴ s.

If the protons enter the HfO₂ and are blocked at the metal, both layers contribute. Continuity of εE, with relative permittivities 3.9 and 20, gives a field of 7 × 3.9/20 = 1.4 MV/cm in the HfO₂. Write ℓ₁ and ℓ₂ for kT/(qE) in the two layers and a₁ = L₁/ℓ₁, a₂ = L₂/ℓ₂. If protons have the same site energy in both oxides, apart from the electrostatic part, the same integration gives

N² = K {ℓ₁[exp(a₁) − 1] + exp(a₁) ℓ₂[exp(a₂) − 1]}.

The value is 4.0×10¹² cm⁻². This is no longer small compared with N₀, so c₀ = K/N fails there and the number is not a prediction of the final density. Keeping the finite bond supply, c₀ = K(1 − N/N₀)/N, lowers the limit to 2.7×10¹² cm⁻², still far above the density at 10⁴ s. The example therefore fails if the SiO₂/HfO₂ boundary blocks protons completely, but passage need not be free. Let the site energy in HfO₂ be higher by Δ, with the same mobility in both layers. With an absorbing gate, the 0.7 eV drop across the SiO₂ compensates most of such a step: Δ = 0.5 eV lowers N at 10⁴ s by less than 1%, and Δ = 0.6 eV by about 11%. A blocking gate is harmless only if the step is small, because the second term above is multiplied by exp(−Δ/kT): Δ = 0.1 eV lowers N at 10⁴ s by about 1%, and Δ = 0.2 eV by about 18%.

**The microscopic limit of the mean-field law**

Equation (5) can be read as the breaking rate k_F(N₀ − N) times an escape probability

P = 1/(1 + sN), with s = k_R/v.

The quantity s is an area: the effective capture area that a trap presents to a departing proton. The square-root law needs sN ≫ 1, so s must be much larger than the area per trap, 1/N. At 10⁴ s the area per trap is about 500 nm². The chosen k_R gives s = 1.4×10⁷ nm².

A geometric estimate is very different. Give a trap a capture radius r = 0.3 nm and let diffusion widen its reach by about ℓ = kT/(qE). Then

s_geo ~ πr² + 2πrℓ ≈ 0.4 nm²,

more than a thousand times smaller than the area per trap. Lateral motion does not close the gap. With D = v × 0.049 nm = 3.4×10⁻¹¹ cm²/s, a proton spreads sideways by √(4Dt) ≈ 0.4 nm during its transit of the SiO₂, while the traps are about 22 nm apart. Nor is there a reservoir of protons at the interface: the mean number in the SiO₂ under 1 μm² is 1.4×10⁻⁶ at 10⁴ s. A departing proton is almost always alone and has little chance of meeting any trap but its own.

Suppose it can return only to its own bond. Just after the break it returns at rate r_b or escapes at rate r_e, both much faster than k_F. Its escape probability is p = r_e/(r_b + r_e), independent of N, and

dN/dt = p k_F (N₀ − N).

The early growth is then linear in time, N = p k_F N₀ t. The square root comes from competition among many traps for shared protons, and drift alone does not produce it.

**The example beside a real device**

For one positive charge per trap, the threshold shift has magnitude qN/C. The equivalent oxide thickness is 1 + 2 × 3.9/20 = 1.39 nm, so C = 3.9 ε₀/(1.39 nm) and the shift is 13 mV at 10⁴ s.

The layer thicknesses, permittivities and bond density are rough typical values for a p-channel high-k stack, and the field is that of an accelerated stress. The mobility is a rough assumption, and so is a single constant drift velocity: proton transport in amorphous SiO₂ is reported to be dispersive, which the model omits. The constants k_F and k_R are effective parameters chosen to give a moderate shift, and k_R lies far outside the geometric estimate. Shared protons are the assumption a real interface is most likely to break. With k_F held fixed and every proton escaping, all 5×10¹² cm⁻² bonds would be broken by 10⁴ s, 25 times the model's result; return to the own bond would lower this by an amount the model cannot supply. Measured time exponents in such devices are commonly well below 1/2, roughly 0.1 to 0.3, and trapping of holes in the oxide, omitted here, also shifts the threshold.

Other neglected effects can be sized. The first two estimates hold K fixed, so that N ∝ √v:

- At 7 MV/cm the mobility is not constant. For hops of a = 0.3 nm, the difference between forward and backward rates is proportional to sinh(z), and v is larger than μE by sinh(z)/z with z = qEa/(2kT) = 3.1. This factor is 3.5 and raises N by a factor of 1.9.
- For thermally activated hops over a rough barrier of 0.7 eV, the Boltzmann factor at 300 K is 0.0013 times that at 398 K. At 7 MV/cm the field lowers the barrier for forward hops of 0.3 nm, so the velocity ratio is about 0.0035, which lowers N by a factor of about 17. The temperature dependence of K would come on top.
- The field of the trap charge, estimated as qN/(3.9 ε₀), is 1.3% of the applied field. Treating E as constant is a minor error by comparison.
